# Appendix: the growth estimator and its time-step error

A projector Monte Carlo calculation carries a population of weighted walkers forward in imaginary time. Each step multiplies every walker by a random piece of an approximate propagator and multiplies its weight by a number. Once the excited components have died out, the population keeps its shape from step to step and only its total weight changes, shrinking or growing by a fixed factor per step. That factor contains an energy, because the exact propagator multiplies the ground state by $e^{-\tau E_0}$. The same run yields a second energy, the weighted average of the local energy over the walkers. A code that prints both can find two numbers that disagree at finite time step $\tau$ by more than their error bars, and the implementer has to decide whether the disagreement is a bug. With a split propagator a disagreement is expected even from correct code; Section 8 describes how to tell it from one caused by a bug. The weight measures an eigenvalue of the approximate propagator, the local energy measures the true Hamiltonian on an eigenvector of the approximate propagator, and the splitting error enters these two quantities differently.

## 1. Setting and conventions

Hartree atomic units are used ($\hbar = m_e = e = 1$), so $\tau$ is in Ha$^{-1}$. The conversions are 1 Ha = 27.211386 eV and 1 bohr = 0.529177 Å.

The Hamiltonian is a sum $H = A + B$ of two parts whose exponentials can be applied separately: one-body and two-body parts in auxiliary-field Monte Carlo, potential and kinetic energy in a real-space path integral. $A$ and $B$ are taken to be real symmetric matrices of finite size, which is the situation in a finite basis. (For complex Hermitian matrices every transpose below becomes an adjoint.) The eigenpairs of $H$ are $(E_n, |n\rangle)$ with orthonormal $|n\rangle$, and the ground state $|0\rangle$ is nondegenerate. Matrix elements in this basis are written $O_{nm} = \langle n|O|m\rangle$.

One time step is the symmetric split

$$G(\tau) = e^{-\tau A/2}\, e^{-\tau B}\, e^{-\tau A/2}. \tag{1}$$

The part called $A$ is said to be outside. $|T\rangle$ is the trial state, $|I\rangle$ the initial state, and both are assumed to overlap the ground state. $E_T$ is a constant reference energy chosen to keep the weights near one.

With $M = e^{-\tau A/2} e^{-\tau B/2}$ one has $M^{\mathsf T} = e^{-\tau B/2} e^{-\tau A/2}$, because the transpose reverses the order and each factor is symmetric. Hence $G = M M^{\mathsf T}$. Since $M$ is invertible, $\langle v|G|v\rangle = \|M^{\mathsf T} v\|^2 > 0$ for every $v \ne 0$: $G$ is symmetric and positive definite. Its eigenpairs are $(\lambda_j, |\varphi_j\rangle)$ with $\lambda_0 \ge \lambda_1 \ge \dots > 0$. Section 4 shows that $G = e^{-\tau H_{\rm eff}}$ with $H_{\rm eff} \to H$ as $\tau \to 0$, so for small enough $\tau$ the top eigenvalue inherits the nondegeneracy of $E_0$ and $|\varphi_0\rangle$ inherits the overlaps with $T$ and $I$. The dominant eigenvector is written $|\varphi_\tau\rangle \equiv |\varphi_0\rangle$ when its dependence on the step matters.

## 2. The total weight and the growth estimator

### 2.1 What the weights represent

The sampling is assumed to be exact in the sense that

$$G = \sum_x p(x)\, G(x), \qquad p(x) \ge 0, \quad \sum_x p(x) = 1, \tag{2}$$

where $x$ is the set of random variables of one step (auxiliary fields, or a displacement) and $G(x)$ maps a walker state to a walker state. All constant factors belong to $G(x)$. No constraint is imposed on the walk.

Walker $i$ after $n$ steps has a state $|\phi_i\rangle$ and a weight $w_i$. The population stands for the vector

$$|\Psi_n\rangle = \sum_i w_i \frac{|\phi_i\rangle}{\langle T|\phi_i\rangle}. \tag{3}$$

The division by the overlap has two consequences. Each term is unchanged when $|\phi_i\rangle$ is rescaled, so walkers can be normalized freely. And the projection on $T$ is the total weight:

$$\langle T|\Psi_n\rangle = \sum_i w_i \equiv W_n. \tag{4}$$

One step draws $x$ from $p$ for each walker and sets

$$|\phi'\rangle = G(x)|\phi\rangle, \qquad w' = w\, e^{\tau E_T}\, \frac{\langle T|\phi'\rangle}{\langle T|\phi\rangle}. \tag{5}$$

In the new term of (3) the new overlap cancels:

$$w' \frac{|\phi'\rangle}{\langle T|\phi'\rangle} = e^{\tau E_T}\, G(x)\; w \frac{|\phi\rangle}{\langle T|\phi\rangle}.$$

Averaging over $x$ at fixed current population, with (2), and summing over walkers gives $\mathbb E[\Psi_{n+1} \mid \text{population } n] = e^{\tau E_T} G |\Psi_n\rangle$. The right side is linear in $\Psi_n$, so averaging over the earlier history gives $\mathbb E[\Psi_{n+1}] = e^{\tau E_T} G\, \mathbb E[\Psi_n]$. If all $N$ walkers start in $|I\rangle$ with unit weight, $|\Psi_0\rangle = N|I\rangle/\langle T|I\rangle$, and induction on $n$ with (4) gives

$$\mathbb E[W_n] = N\, e^{n\tau E_T}\, \frac{\langle T|G^n|I\rangle}{\langle T|I\rangle}. \tag{6}$$

If the fields are drawn from another distribution $\tilde p(x)$ that is positive wherever $p(x)$ is (importance sampling), the weight update acquires the factor $p(x)/\tilde p(x)$; the average over $\tilde p$ then reproduces the average over $p$, and (6) is unchanged. When all weights are non-negative, population control that gives walker $i$ a random number $m_i$ of copies with $\mathbb E[m_i] = N w_i/W$, each of weight $W/N$, also leaves the expectation of (3) unchanged, since $\mathbb E[m_i]\, W/N = w_i$.

Until Section 2.4 the population is taken to be so large that $W_n$ equals its expectation. Without population control the required $N$ can grow exponentially with $n$ even when all overlaps are positive, because the weights spread. When $\langle T|\phi\rangle$ changes sign or phase, (6) remains true but $W_n$ becomes a small difference of large terms, and the required $N$ generally grows exponentially with $n$.

### 2.2 Geometric decay

Insert the spectral form $G^n = \sum_j \lambda_j^n |\varphi_j\rangle\langle\varphi_j|$ in (6) and factor out the dominant term:

$$\langle T|G^n|I\rangle = \lambda_0^n \langle T|\varphi_0\rangle\langle\varphi_0|I\rangle \Big[1 + \sum_{j\ge1} c_j x_j^n\Big], \qquad x_j = \frac{\lambda_j}{\lambda_0}, \quad c_j = \frac{\langle T|\varphi_j\rangle\langle\varphi_j|I\rangle}{\langle T|\varphi_0\rangle\langle\varphi_0|I\rangle}.$$

The ratio of successive total weights is therefore

$$\rho_n \equiv \frac{W_{n+1}}{W_n} = e^{\tau E_T} \lambda_0\, \frac{1 + \sum_j c_j x_j^{n+1}}{1 + \sum_j c_j x_j^{n}} \;\longrightarrow\; e^{\tau E_T}\lambda_0, \tag{7}$$

because $0 < x_j < 1$. The growth estimator is defined by reading $\rho_n$ as $e^{-\tau(E - E_T)}$ and solving for $E$:

$$E_g(n) = E_T - \frac{1}{\tau}\ln\frac{W_{n+1}}{W_n} \;\longrightarrow\; E_g = -\frac{1}{\tau}\ln\lambda_0(\tau). \tag{8}$$

$E_T$ cancels between the two terms. The trial and initial states enter only through the $c_j$, that is, only through the transient. For large $n$, expanding the logarithm of (7) to first order in $x_1^n$ gives $E_g(n) - E_g \approx c_1 (1 - x_1) x_1^n/\tau$. When $I = T$ every $c_j$ is a ratio of squares, and the approach is from above.

Since $G$ is positive definite, its logarithm exists, and

$$H_{\rm eff}(\tau) = -\frac{1}{\tau}\ln G(\tau) \tag{9}$$

is a symmetric matrix with eigenvectors $|\varphi_j\rangle$ and eigenvalues $-\ln\lambda_j/\tau$. Equation (8) says that $E_g$ is the exact ground-state energy of $H_{\rm eff}$. The walk solves the problem posed by $H_{\rm eff}$, and the total weight reports the eigenvalue of that problem.

### 2.3 The linearized form

Linearizing the logarithm in (8) gives the alternative $E_{\rm lin} = E_T + (1 - \rho)/\tau$. With $\delta = E_g - E_T$ and $\rho = e^{-\tau\delta} = 1 - \tau\delta + \tau^2\delta^2/2 - \dots$,

$$E_{\rm lin} = E_T + \delta - \tfrac12\tau\delta^2 + O(\tau^2\delta^3) = E_g - \tfrac12 \tau (E_g - E_T)^2 + O(\tau^2 \delta^3). \tag{10}$$

This is an error of first order in $\tau$ that depends on the arbitrary $E_T$ and has nothing to do with the splitting. It is harmless only when $E_T$ has been tuned to $E_g$. The logarithm costs nothing and removes it.

### 2.4 Finite populations

In practice non-negative weights are reset to one after population control, and the mean weight factor $\bar w_k$ of each step $k$ is recorded. The reset divides $\Psi$ by $\bar w_k$, so the total weight of (6) is recovered as $W_n/N = \prod_{k<n} \bar w_k$, and this product has the exact expectation (6). The printed estimator is the step average of $E_T - \ln\bar w_k/\tau$, which equals $E_T - \ln(W_n/N)/(n\tau)$. Because the logarithm is concave, Jensen's inequality gives $\mathbb E[\ln W_n] \le \ln\mathbb E[W_n]$, so the averaged estimator lies above its infinite-population value. The size follows from $\ln(1+\epsilon) \approx \epsilon - \epsilon^2/2$ with a relative fluctuation $\epsilon$ whose variance per step scales as $1/N$: the bias is of order $1/N$. It is separate from the time-step error and is left out of what follows.

## 3. The mixed estimator

The local energy of a walker is $E_L(\phi) = \langle T|H|\phi\rangle/\langle T|\phi\rangle$, with the true $H$. Its weighted mean is, by (3) and (4),

$$\frac{\sum_i w_i E_L(\phi_i)}{\sum_i w_i} = \frac{\langle T|H|\Psi_n\rangle}{\langle T|\Psi_n\rangle} = \frac{\langle T|H\,G^n|I\rangle}{\langle T|G^n|I\rangle}.$$

For large $n$, $G^n|I\rangle \to \lambda_0^n|\varphi_\tau\rangle\langle\varphi_\tau|I\rangle$; the eigenvalue and the overlap with $I$ cancel between numerator and denominator, and

$$E_{\rm mix} = \frac{\langle T|H|\varphi_\tau\rangle}{\langle T|\varphi_\tau\rangle}. \tag{11}$$

The growth estimator can be put in the same form. From $H_{\rm eff}|\varphi_\tau\rangle = E_g|\varphi_\tau\rangle$, projection on $T$ gives $E_g = \langle T|H_{\rm eff}|\varphi_\tau\rangle/\langle T|\varphi_\tau\rangle$, and subtraction from (11) gives an identity valid at any $\tau$ for which $\langle T|\varphi_\tau\rangle \ne 0$:

$$E_{\rm mix} - E_g = \frac{\langle T|(H - H_{\rm eff})|\varphi_\tau\rangle}{\langle T|\varphi_\tau\rangle}. \tag{12}$$

The two estimators are mixed averages of two different operators over one and the same population. They coincide for every $T$ only if $|\varphi_\tau\rangle$ is an eigenvector of $H$ with eigenvalue $E_g$, which is the case when $A$ and $B$ commute, for then $G = e^{-\tau H}$.

One case of (11) needs no expansion. If $T$ is the exact ground state, $\langle 0|H = E_0\langle 0|$, so $E_L(\phi) = E_0$ for every walker and $E_{\rm mix} = E_0$ at every $\tau$ for which $\langle 0|\varphi_\tau\rangle \ne 0$, with no statistical noise. The eigenvalue $\lambda_0$ does not know about $T$, so $E_g$ keeps its error.

## 4. The effective Hamiltonian to second order

Extend (1) to negative $\tau$. Then

$$G(\tau)G(-\tau) = e^{-\tau A/2}e^{-\tau B}\big(e^{-\tau A/2}e^{\tau A/2}\big)e^{\tau B}e^{\tau A/2} = 1,$$

the factors cancelling from the inside out. For finite matrices $G(\tau)$ is a power series in $\tau$ with $G(0) = 1$, so $L(\tau) = \ln G(\tau)$ is a convergent power series for small $\tau$. From $G(-\tau) = G(\tau)^{-1}$ follows $L(-\tau) = -L(\tau)$: only odd powers occur, $L = -\tau L_1 - \tau^3 C + O(\tau^5)$, and $H_{\rm eff} = -L/\tau = L_1 + \tau^2 C + O(\tau^4)$.

The coefficients come from comparing $e^{L}$ with the product (1). In $e^L = 1 + L + L^2/2 + L^3/6 + \dots$ the order $\tau$ is $-L_1$. The order $\tau^3$ receives $-C$ from $L$, nothing from $L^2/2$ (a product of two odd powers is even), and $-L_1^3/6$ from $L^3/6$. In the product (1) the order $\tau$ is $-(A/2 + B + A/2) = -H$, so $L_1 = H$. The order $\tau^3$ is $-P_3$ with

$$P_3 = \sum_{i+j+k=3} \frac{(A/2)^i\, B^j\, (A/2)^k}{i!\,j!\,k!}.$$

Equating, $-C - H^3/6 = -P_3$, so $C = P_3 - H^3/6$. In $H^3/6 = (A+B)^3/6$ each of the eight words of three letters has coefficient $1/6$. In $P_3$:

- $j=0$: $AAA$ has $\frac18\big(\frac16 + \frac12 + \frac12 + \frac16\big) = \frac16$.
- $j=3$: $BBB$ has $\frac16$.
- $j=1$: $(i,k) = (2,0)$ gives $AAB$ with $\frac14\cdot\frac12 = \frac18$; $(1,1)$ gives $ABA$ with $\frac14$; $(0,2)$ gives $BAA$ with $\frac18$.
- $j=2$: $(1,0)$ gives $ABB$ with $\frac12\cdot\frac12 = \frac14$; $(0,1)$ gives $BBA$ with $\frac14$. The word $BAB$ cannot occur, because no $A$ stands between two $B$ in the product.

Subtracting $1/6$ from each, $AAA$ and $BBB$ drop out and

$$C = -\tfrac{1}{24}\big(AAB - 2ABA + BAA\big) + \tfrac1{12}\big(BBA - 2BAB + ABB\big),$$

where $\frac18 - \frac16 = -\frac1{24}$, $\frac14 - \frac16 = \frac1{12}$ and $0 - \frac16 = -\frac2{12}$ were used. Since $[X,[X,Y]] = XXY - 2XYX + YXX$,

$$H_{\rm eff} = H + \tau^2 C + O(\tau^4), \qquad C = -\tfrac1{24}[A,[A,B]] + \tfrac1{12}[B,[B,A]]. \tag{13}$$

A second form expresses $C$ through $H$ and $A$. Because $[A,A] = 0$, $[A,B] = [A,H]$ and $[B,A] = [H,A]$. Then $[B,[B,A]] = [H - A,[H,A]] = [H,[H,A]] + [A,[A,H]]$, and collecting $-\frac1{24} + \frac1{12} = \frac1{24}$,

$$C = \tfrac1{24}[A,[A,H]] + \tfrac1{12}[H,[H,A]]. \tag{14}$$

The ground eigenpair of $H_{\rm eff}$ follows from first-order perturbation theory in $\tau^2$. Write $|\varphi_\tau\rangle = |0\rangle + \tau^2|\chi\rangle + O(\tau^4)$, normalized so that $\langle 0|\varphi_\tau\rangle = 1$, and $E_g = E_0 + \tau^2 c_g + O(\tau^4)$. The order $\tau^2$ of $H_{\rm eff}|\varphi_\tau\rangle = E_g|\varphi_\tau\rangle$ is

$$(H - E_0)|\chi\rangle = (c_g - C)|0\rangle. \tag{15}$$

Projection on $\langle 0|$ makes the left side vanish and gives $c_g = C_{00}$. Projection on $\langle n|$, $n\neq0$, gives $\langle n|\chi\rangle = -C_{n0}/(E_n - E_0)$. The diagonal element of $C$ shifts the eigenvalue; the off-diagonal elements tilt the eigenvector. The growth estimator sees the first and the mixed estimator the second.

This part has defined the growth and mixed estimators and shown that, at order $\tau^2$, the diagonal element of $C$ shifts the eigenvalue seen by the first, while the off-diagonal elements tilt the eigenvector seen by the second. It remains to work out both time-step errors, treat the asymmetric split and test the results on examples.
